**Offset drift of an equally stressed transistor pair**

The program tests that two independent, equally stressed devices with threshold shifts $A$ and $B$ have an offset drift $D=A-B$ of zero mean and twice the single-device variance. The number of charged traps per device is taken as Poisson with mean $N$, and the threshold steps as independent and exponentially distributed with mean $\eta$, so that $\mathrm{Var}\,A=2N\eta^2$ and $\mathrm{Var}\,D=4N\eta^2$. It asserts these moments, the excess kurtosis $3/N$ and the tail probabilities against quadrature over the Poisson mixture of gamma densities. A simulation of individual traps in 60000 pairs gives a variance ratio of 2.004 and a correlation of 0.9435 between repeated stresses, in agreement with the formulas. Further assertions cover the area law, the crossover at $N=2$ between balanced and one-sided stress, trap density shared within a pair, and the feedback of trapped charge on capture. For the example the output shows a mean shift of 30.6 mV, a single-device spread of 10.2 mV and a pair spread of 14.4 mV. It also sizes time-zero mismatch, a temperature difference, the oxide field and gate tunnelling; the tunnelling current is a rough estimate, of which only the WKB exponent is tested independently.

## Program and output

```python
"""
Result under test: two equally stressed, independent transistors have threshold
shifts A and B. Their offset drift D = A - B has zero population mean and
Var D = 2 Var A. For Poisson traps (mean charged number N) with exponential
steps (mean eta): E[A] = N eta, Var A = 2 N eta^2, Var D = 4 N eta^2.
Shared variation between the devices changes the ratio to 2 (1 - rho).
Shifts are magnitudes in mV; device parameters are illustrative values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaincc
from scipy.stats import gamma, norm, poisson

rng = np.random.default_rng(20517)
q, k_B, hbar = const.e, const.k, const.hbar

# ---------- device and stress parameters (SI unless the name says otherwise)
width, length = 200e-9, 60e-9
t_inversion, t_physical = 2.2e-9, 1.8e-9
trap_density = 1.5e15            # charged traps per m^2 at readout
percolation = 2.0                # mean step / charge-sheet step
temperature = 398.0
overdrive = 1.2                  # V, during stress
stress_time, short_time, read_delay = 1e4, 1.0, 1e-3
area = width * length
eps_ox = 3.9 * const.epsilon_0
cap_per_area = eps_ox / t_inversion
sheet_step = 1e3 * q / (cap_per_area * area)
eta = percolation * sheet_step
N = trap_density * area
mean_A = N * eta
sigma_A = np.sqrt(2 * N) * eta
sigma_D = np.sqrt(4 * N) * eta


def shift_distribution(mean_number, step, points=2000):
    """Quadrature points and weights of one shift, including the atom at 0."""
    top = mean_number + 12 * np.sqrt(2 * mean_number) + 30
    h = top / points
    u = (np.arange(points) + 0.5) * h
    n = np.arange(1, int(mean_number + 12 * np.sqrt(mean_number) + 20))
    density = (poisson.pmf(n, mean_number)[:, None]
               * gamma.pdf(u[None, :], n[:, None])).sum(axis=0)
    values = np.concatenate(([0.0], u)) * step
    weights = np.concatenate(([np.exp(-mean_number)], density * h))
    return values, weights


def pair_moment(values, weights, order):
    difference = values[:, None] - values[None, :]
    return weights @ (difference**order) @ weights


# ---------- moments from the definition
a, w = shift_distribution(N, eta)
assert abs(w.sum() - 1) < 1e-4
mean_quad = w @ a
var_quad = w @ (a - mean_quad)**2
second_D, fourth_D = pair_moment(a, w, 2), pair_moment(a, w, 4)
assert np.isclose(mean_quad, mean_A, rtol=1e-3)
assert np.isclose(var_quad, sigma_A**2, rtol=1e-3)
assert np.isclose(second_D, sigma_D**2, rtol=1e-3)
kurtosis_quad = fourth_D / second_D**2 - 3
assert abs(kurtosis_quad - 3 / N) < 3e-3

# ---------- tails: direct mixture against characteristic-function inversion


def tail_mixture(x):
    n = np.arange(1, int(N + 12 * np.sqrt(N) + 20))
    survival = poisson.pmf(n, N) @ gammaincc(n[:, None], (a + x)[None, :] / eta)
    return 2 * (w @ survival)


def tail_inversion(x):
    h = 1e-3
    k = (np.arange(20000) + 0.5) * h          # wave number times eta
    phi = np.exp(-2 * N * k**2 / (1 + k**2))
    return 1 - 2 / np.pi * h * np.sum(np.sin(k * x / eta) * phi / k)


tails = {}
for multiple in (1, 3, 4):
    direct = tail_mixture(multiple * sigma_D)
    tails[multiple] = tail_inversion(multiple * sigma_D)
    assert np.isclose(direct, tails[multiple], rtol=2e-3)
for multiple in (3, 4):
    assert tails[multiple] > 2 * norm.sf(multiple)

# ---------- balanced stress against stress of one device alone
mean_square = {}
for number in (1.0, 2.0, 4.0):
    av, wv = shift_distribution(number, 1.0)
    mean_square[number] = (pair_moment(av, wv, 2), wv @ av**2)
assert mean_square[1.0][0] > mean_square[1.0][1]
assert np.isclose(*mean_square[2.0], rtol=1e-3)
assert mean_square[4.0][0] < mean_square[4.0][1]
rms_one_sided = np.sqrt(w @ a**2)
assert np.isclose(rms_one_sided**2, (N**2 + 2 * N) * eta**2, rtol=1e-3)

# ---------- area law, with K in mV um
K = 2e3 * percolation * q / cap_per_area * np.sqrt(trap_density) * 1e6
for factor in (0.5, 4.0):
    av, wv = shift_distribution(N * factor, eta / factor)
    assert np.isclose(wv @ av, mean_A, rtol=1e-3)
    assert np.isclose(pair_moment(av, wv, 2),
                      K**2 / (area * factor * 1e12), rtol=1e-3)
target_sigma = 5.0
area_needed = (K / target_sigma)**2

# ---------- individual traps with log-uniform capture and emission times
LOG_CAPTURE, LOG_EMISSION = (-6.0, 12.0), (-4.0, 8.0)


def log_average(function, limits, points=20000):
    x = limits[0] + (np.arange(points) + 0.5) * (limits[1] - limits[0]) / points
    return np.mean(function(10.0**x))


def capture(time):
    return lambda tau: -np.expm1(-time / tau)


def retained(tau):
    return np.exp(-read_delay / tau)


p_mean = log_average(capture(stress_time), LOG_CAPTURE) \
    * log_average(retained, LOG_EMISSION)
p_short = log_average(capture(short_time), LOG_CAPTURE) \
    * log_average(retained, LOG_EMISSION)
p_square = log_average(lambda t: capture(stress_time)(t)**2, LOG_CAPTURE) \
    * log_average(lambda t: retained(t)**2, LOG_EMISSION)
M = N / p_mean
repeat_correlation = p_square / p_mean

pairs = 60000
devices = 2 * pairs
owner = np.repeat(np.arange(devices), rng.poisson(M, devices))
traps = owner.size
tau_c = 10.0**rng.uniform(*LOG_CAPTURE, traps)
keep = retained(10.0**rng.uniform(*LOG_EMISSION, traps))
step_height = rng.exponential(eta, traps)


def stress_once(time):
    charged = rng.random(traps) < capture(time)(tau_c) * keep
    number = np.bincount(owner, charged, minlength=devices)
    shift = np.bincount(owner, charged * step_height, minlength=devices)
    return number, shift


number, shift = stress_once(stress_time)
drift = shift[0::2] - shift[1::2]
_, shift_repeat = stress_once(stress_time)
drift_repeat = shift_repeat[0::2] - shift_repeat[1::2]
_, shift_short = stress_once(short_time)
drift_short = shift_short[0::2] - shift_short[1::2]
fano = number.var() / number.mean()
sim_ratio = drift.var() / shift.var()
sim_repeat = np.corrcoef(drift, drift_repeat)[0, 1]
mean_short = M * p_short * eta
sigma_D_short = np.sqrt(4 * eta * mean_short)
# tolerances are several standard errors of the finite sample
assert abs(fano - 1) < 0.025
assert abs(drift.mean()) < 5 * sigma_D / np.sqrt(pairs)
assert np.isclose(shift.mean(), mean_A, rtol=0.01)
assert np.isclose(drift.var(), sigma_D**2, rtol=0.03)
assert abs(sim_ratio - 2) < 0.06
assert np.isclose(shift_short.mean(), mean_short, rtol=0.01)
assert np.isclose(drift_short.var(), sigma_D_short**2, rtol=0.035)
assert abs(sim_repeat - repeat_correlation) < 0.005

# ---------- trap density shared by the pair but varying between pairs
common_spread = 0.10
rho = common_spread**2 * N / (2 + common_spread**2 * N)
ratio_common = 2 * (1 - rho)
sample = 400000
common = rng.gamma(1 / common_spread**2, common_spread**2, sample)
A = eta * rng.standard_gamma(rng.poisson(N * common))
B = eta * rng.standard_gamma(rng.poisson(N * common))
sim_ratio_common = (A - B).var() / (0.5 * (A.var() + B.var()))
assert abs(sim_ratio_common - ratio_common) < 0.02
assert np.isclose((A - B).var(), sigma_D**2, rtol=0.015)

# ---------- neglected effect: trapped charge lowers the capture rate
field_power = 3.0
g = field_power * mean_A / (1e3 * overdrive)
feedback_mean = -np.expm1(-g) / g
feedback_variance = np.exp(-2 * g) * np.expm1(g) / g
state = np.zeros(100000)
slices = 100
for _ in range(slices):
    rate = N * np.maximum(0, 1 - field_power * state / (1e3 * overdrive))
    state += eta * rng.standard_gamma(rng.poisson(rate / slices))
assert np.isclose(state.mean(), mean_A * feedback_mean, rtol=0.01)
assert np.isclose(state.var(), sigma_A**2 * feedback_variance, rtol=0.025)

# ---------- neglected effect: time-zero mismatch makes the fields unequal
A_VT = 2.5                                      # mV um, pair offset
initial_sigma = A_VT / np.sqrt(area * 1e12)
half = initial_sigma / (2e3 * overdrive)
mismatch_drift = mean_A * ((1 - half)**field_power - (1 + half)**field_power)
assert np.isclose(mismatch_drift, -g * initial_sigma, rtol=1e-3)

# ---------- neglected effect: temperature difference in the pair
activation_eV, delta_T = 0.08, 1.0
thermal_drift = mean_A * np.expm1(
    activation_eV * q / k_B * (1 / temperature - 1 / (temperature + delta_T)))

# ---------- oxide field and direct tunnelling (low barrier: pessimistic)
donors, band_bending = 3e23, 0.8
depletion_charge = np.sqrt(2 * 11.7 * const.epsilon_0 * q * donors * band_bending)
field = overdrive / t_inversion + depletion_charge / eps_ox
breakdown_field = 10.0                          # MV/cm, rough lower value
barrier_eV, mass_ratio, series_resistance = 3.1, 0.4, 1e4
barrier, mass = barrier_eV * q, mass_ratio * const.m_e
fraction = 1 - field * t_physical / barrier_eV
exponent = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * hbar * q * field) \
    * (1 - fraction**1.5)
# distance in nm keeps the quadrature well scaled
wkb = quad(lambda x: 2e-9 * np.sqrt(2 * mass * (barrier - q * field * x * 1e-9))
           / hbar, 0, t_physical * 1e9)[0]
assert np.isclose(exponent, wkb, rtol=1e-8)
J_gate = q**3 * field**2 / (8 * np.pi * const.h * barrier) \
    / (1 - np.sqrt(fraction))**2 * np.exp(-exponent)
gate_drop_uV = 1e6 * J_gate * area * series_resistance
assert field * 1e-8 < breakdown_field
assert gate_drop_uV * 1e-3 < 0.01 * sigma_D

# ---------- report
print(f"gate width, length: {width*1e9:.0f}, {length*1e9:.0f} nm")
print(f"inversion, physical thickness: {t_inversion*1e9:.1f}, "
      f"{t_physical*1e9:.1f} nm")
print(f"charged-trap density: {trap_density*1e-4:.2e} cm^-2")
print(f"temperature: {temperature:.0f} K; overdrive: {overdrive:.2f} V")
print(f"charge-sheet step: {sheet_step:.3f} mV; factor r: {percolation:.1f}")
print(f"mean step eta: {eta:.3f} mV")
print(f"mean charged traps N per device: {N:.2f}")
print(f"mean single-device shift: {mean_A:.2f} mV")
print(f"single-device sigma: {sigma_A:.2f} mV")
print(f"pair offset-drift sigma: {sigma_D:.2f} mV")
print(f"variances, single and pair: {sigma_A**2:.1f}, {sigma_D**2:.1f} mV^2")
print(f"quadrature variances: {var_quad:.1f}, {second_D:.1f} mV^2")
print(f"excess kurtosis of D, formula: {3/N:.4f}; quadrature: "
      f"{kurtosis_quad:.4f}")
for multiple in (1, 3, 4):
    print(f"P(|D| > {multiple} sigma): {tails[multiple]:.3e}; normal: "
          f"{2*norm.sf(multiple):.3e}")
print(f"rms drift, one device stressed: {rms_one_sided:.2f} mV")
for number_key, (both, one) in mean_square.items():
    print(f"N={number_key:.0f}: mean squares both, one: {both:.3f}, "
          f"{one:.3f} eta^2")
print(f"area coefficient K: {K:.3f} mV um")
print(f"gate area now: {area*1e12:.4f} um^2")
print(f"gate area for sigma_D = {target_sigma:.0f} mV: {area_needed:.4f} um^2")
print(f"stress times: {stress_time:.0e}, {short_time:.0e} s; "
      f"read delay: {read_delay:.0e} s")
print(f"log10 capture-time limits (s): {LOG_CAPTURE}")
print(f"log10 emission-time limits (s): {LOG_EMISSION}")
print(f"all traps per device M: {M:.2f}; mean charging prob.: {p_mean:.4f}")
print(f"simulated pairs: {pairs}; count variance/mean: {fano:.4f}")
print(f"simulated mean D: {drift.mean():.3f} mV; sigma_D: {drift.std():.2f} mV")
print(f"simulated Var D / Var A: {sim_ratio:.4f}")
print(f"short stress: mean {mean_short:.2f} mV, sigma_D {sigma_D_short:.2f} mV")
print(f"simulated short-stress sigma_D: {drift_short.std():.2f} mV")
print(f"repeat correlation, formula: {repeat_correlation:.4f}; simulated: "
      f"{sim_repeat:.4f}")
print(f"shared spread c: {common_spread:.2f}; correlation rho: {rho:.4f}")
print(f"Var D / Var A with sharing: {ratio_common:.4f}; simulated: "
      f"{sim_ratio_common:.4f}")
print(f"field power gamma: {field_power:.1f}; feedback g: {g:.4f}")
print(f"feedback factors, mean and variance: {feedback_mean:.4f}, "
      f"{feedback_variance:.4f}")
print(f"simulated feedback factors: {state.mean()/mean_A:.4f}, "
      f"{state.var()/sigma_A**2:.4f}")
print(f"time-zero coefficient: {A_VT:.1f} mV um; sigma: {initial_sigma:.2f} mV")
print(f"mean D for +1 sigma time-zero offset: {mismatch_drift:.2f} mV")
print(f"activation energy: {activation_eV:.2f} eV; pair delta T: {delta_T:.1f} K")
print(f"mean D from delta T: {thermal_drift:.3f} mV")
print(f"donors: {donors*1e-6:.1e} cm^-3; band bending: {band_bending:.1f} V")
print(f"oxide field: {field*1e-8:.2f} MV/cm; rough breakdown: "
      f"{breakdown_field:.0f} MV/cm")
print(f"tunnel barrier: {barrier_eV:.1f} eV; mass: {mass_ratio:.1f} m_e")
print(f"WKB exponent: {exponent:.2f}; gate current: {J_gate*1e-4:.2e} A/cm^2")
print(f"series resistance: {series_resistance:.0e} ohm; drop: "
      f"{gate_drop_uV:.2e} uV")
print("no test failed")
```

Running it gives:

```
gate width, length: 200, 60 nm
inversion, physical thickness: 2.2, 1.8 nm
charged-trap density: 1.50e+11 cm^-2
temperature: 398 K; overdrive: 1.20 V
charge-sheet step: 0.851 mV; factor r: 2.0
mean step eta: 1.701 mV
mean charged traps N per device: 18.00
mean single-device shift: 30.62 mV
single-device sigma: 10.21 mV
pair offset-drift sigma: 14.44 mV
variances, single and pair: 104.2, 208.4 mV^2
quadrature variances: 104.2, 208.4 mV^2
excess kurtosis of D, formula: 0.1667; quadrature: 0.1667
P(|D| > 1 sigma): 3.107e-01; normal: 3.173e-01
P(|D| > 3 sigma): 3.748e-03; normal: 2.700e-03
P(|D| > 4 sigma): 1.764e-04; normal: 6.334e-05
rms drift, one device stressed: 32.28 mV
N=1: mean squares both, one: 4.000, 3.000 eta^2
N=2: mean squares both, one: 8.000, 8.000 eta^2
N=4: mean squares both, one: 16.000, 24.000 eta^2
area coefficient K: 1.581 mV um
gate area now: 0.0120 um^2
gate area for sigma_D = 5 mV: 0.1000 um^2
stress times: 1e+04, 1e+00 s; read delay: 1e-03 s
log10 capture-time limits (s): (-6.0, 12.0)
log10 emission-time limits (s): (-4.0, 8.0)
all traps per device M: 35.29; mean charging prob.: 0.5101
simulated pairs: 60000; count variance/mean: 0.9977
simulated mean D: -0.040 mV; sigma_D: 14.45 mV
simulated Var D / Var A: 2.0040
short stress: mean 18.67 mV, sigma_D 11.27 mV
simulated short-stress sigma_D: 11.29 mV
repeat correlation, formula: 0.9435; simulated: 0.9435
shared spread c: 0.10; correlation rho: 0.0826
Var D / Var A with sharing: 1.8349; simulated: 1.8341
field power gamma: 3.0; feedback g: 0.0766
feedback factors, mean and variance: 0.9627, 0.8917
simulated feedback factors: 0.9636, 0.8934
time-zero coefficient: 2.5 mV um; sigma: 22.82 mV
mean D for +1 sigma time-zero offset: -1.75 mV
activation energy: 0.08 eV; pair delta T: 1.0 K
mean D from delta T: 0.180 mV
donors: 3.0e+17 cm^-3; band bending: 0.8 V
oxide field: 6.27 MV/cm; rough breakdown: 10 MV/cm
tunnel barrier: 3.1 eV; mass: 0.4 m_e
WKB exponent: 18.54; gate current: 4.25e+00 A/cm^2
series resistance: 1e+04 ohm; drop: 5.10e+00 uV
no test failed
```
